**Exact and first Born cross-sections of a two-dimensional Coulomb charge**

For a 1/r potential in a plane, the ratio of the first Born to the exact cross-section is πη/tanh(πη) at every nonzero angle, where η is the Sommerfeld parameter and k the wavenumber. At |η| = 1 the ratio is 3.153. The program asserts that the closed-form wave satisfies the wave equation, and that its circular part has the predicted strength. It integrates the radial equation for η = 1, −1 and 0.4, sums the partial waves at four angles, and asserts agreement with the exact formula. The Born transform is tested by oscillatory quadrature and the classical cross-section by the orbit integral. For rough MoS₂ channel parameters, the output gives impurity-limited mobilities of 243 (exact) and 77 cm²/Vs (Born) at the energy where |η| = 1. A further calculation with a polarizable layer and a set-back charge shows that the constant ratio does not survive there: Born/full ranges from 0.44 to 21.6 over the angles and signs computed.

## Numerical check

```python
"""
Scattering of a particle in a plane by a fixed point charge (potential ~ 1/r).
Result under test, for every nonzero angle theta:
  exact      dsigma/dtheta = eta*tanh(pi*eta) / (2 k sin^2(theta/2))
  first Born dsigma/dtheta = pi*eta^2         / (2 k sin^2(theta/2))
so Born/exact = pi*eta/tanh(pi*eta), which is pi/tanh(pi) at |eta| = 1.
Symbols: k wavenumber, eta Sommerfeld parameter (positive = repulsive),
rho = k r, S_m = exp(2 i phase shift) of angular momentum m.
"Strength" means 2 k sin^2(theta/2) dsigma/dtheta, a pure number.
The scaled wave equation is  lap(psi) + (1 - 2 eta v(rho)) psi = 0,
with v = 1/rho for the point charge in the plane.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import j0

pi = np.pi


def exact_strength(eta):
    return eta * np.tanh(pi * eta)


def born_strength(eta):
    return pi * eta**2


# ---------- closed-form wave: wave equation and circular wave ----------
mp.mp.dps = 30


def closed_wave(x, y, eta):
    r = mp.sqrt(x * x + y * y)
    return mp.exp(1j * x) * mp.hyp1f1(-1j * eta, 0.5, 1j * (r - x))


step = mp.mpf("0.001")
worst_residual = 0.0
for x, y, eta in [(1.3, 0.8, 1), (-2.1, 1.7, 1), (0.6, -3.0, -1)]:
    x, y = mp.mpf(x), mp.mpf(y)
    centre = closed_wave(x, y, eta)
    around = (closed_wave(x + step, y, eta) + closed_wave(x - step, y, eta)
              + closed_wave(x, y + step, eta) + closed_wave(x, y - step, eta))
    laplacian = (around - 4 * centre) / step**2
    residual = laplacian + (1 - 2 * eta / mp.sqrt(x * x + y * y)) * centre
    worst_residual = max(worst_residual, float(abs(residual) / abs(centre)))
assert worst_residual < 1e-5  # second-order finite differences

# subtract the incident part (with its first correction) far from the charge
far = mp.mpf(2000)
a, b, s = mp.mpc(0, -1), mp.mpf(1) / 2, mp.mpc(0, far)
incident = mp.gamma(b) / mp.gamma(b - a) * (-s) ** (-a)
circular = mp.hyp1f1(a, b, s) - incident * (1 + a * (a - b + 1) / (-s))
wave_strength = float(abs(circular / incident) ** 2 * far)
assert abs(wave_strength / exact_strength(1.0) - 1) < 3e-3  # O(1/far) left
mp.mp.dps = 15

# ---------- Born amplitude from the Fourier integral ----------
theta_test = pi / 2
q_test = 2 * np.sin(theta_test / 2)
line_integral = float(mp.quadosc(lambda r: mp.besselj(0, q_test * r),
                                 [0, mp.inf], omega=q_test))
transform = 2 * pi * line_integral
born_numeric = transform**2 / (2 * pi) * 2 * np.sin(theta_test / 2) ** 2
assert abs(born_numeric / born_strength(1.0) - 1) < 1e-5


# ---------- partial waves from the radial equation ----------
def outgoing_wave(eta, m, rho):
    """Large-distance series of the outgoing radial wave and its slope."""
    constant = 1j * eta - eta**2 - (m * m - 0.25)
    coefficient, series, slope = 1.0 + 0j, 0j, 0j
    for n in range(50):
        series += coefficient
        slope -= n * coefficient / rho
        coefficient *= ((constant + 2j * eta * n + n * (n + 1))
                        / (2j * (n + 1) * rho))
    wave = np.exp(1j * (rho - eta * np.log(2 * rho)))
    return wave * series, wave * (1j * (1 - eta / rho) * series + slope)


def s_matrix(eta, potential, m_max=22, rho_end=60.0):
    values = []
    for m in range(m_max + 1):
        start = 1e-3 + 0.01 * m * m
        c = 2 * eta * start * potential(start) / (2 * m + 1)
        first_slope = (m + 0.5) / start + c / (1 + c * start)
        barrier = m * m - 0.25

        def radial(rho, u):
            pull = 2 * eta * potential(rho) + barrier / (rho * rho) - 1
            return [u[1], pull * u[0]]

        end = solve_ivp(radial, (start, rho_end), [1.0, first_slope],
                        method="DOP853", rtol=1e-9, atol=1e-12).y[:, -1]
        out, out_slope = outgoing_wave(eta, m, rho_end)
        amp = (end[0] * np.conj(out_slope) - end[1] * np.conj(out)) / (-2j)
        values.append(amp / np.conj(amp) * np.exp(1j * pi * (m + 0.5)))
    return np.array(values)


def summed_strength(s_values, theta):
    """Partial-wave sum; three factors (1-cos theta) make it converge."""
    terms = np.concatenate([s_values[:0:-1], s_values])
    for _ in range(3):
        terms = terms[1:-1] - 0.5 * (terms[2:] + terms[:-2])
    half = len(terms) // 2
    orders = np.arange(-half, half + 1)
    total = np.sum(terms * np.exp(1j * orders * theta))
    total /= (1 - np.cos(theta)) ** 3
    return abs(total) ** 2 / (2 * pi) * 2 * np.sin(theta / 2) ** 2


def summed_transport(s_values, eta):
    """k times the momentum-transfer cross-section; point-charge tail."""
    body = np.sum(abs(np.diff(s_values)) ** 2)
    m = np.arange(len(s_values) - 1, 200000)
    return body + np.sum(4 * eta**2 / ((m + 0.5) ** 2 + eta**2))


def point_charge(rho):
    return 1.0 / rho


angles = np.radians([60, 90, 120, 180])
numeric_ratio = {}
for eta in (1.0, -1.0, 0.4):
    s_values = s_matrix(eta, point_charge)
    for m in (0, 1, 5):
        gamma = complex(mp.gamma(m + 0.5 + 1j * eta))
        assert abs(s_values[m] - gamma / np.conj(gamma)) < 2e-5
    found = np.array([summed_strength(s_values, t) for t in angles])
    assert np.allclose(found, exact_strength(eta), rtol=1e-3)
    direct = quad(lambda t: (1 - np.cos(t)) * exact_strength(eta)
                  / (2 * np.sin(t / 2) ** 2), 1e-6, 2 * pi - 1e-6)[0]
    assert abs(summed_transport(s_values, eta) / direct - 1) < 1e-3
    numeric_ratio[eta] = born_numeric * eta**2 / found
ratio = pi / np.tanh(pi)
assert np.allclose(numeric_ratio[1.0], ratio, rtol=1e-3)
assert np.allclose(numeric_ratio[-1.0], ratio, rtol=1e-3)


# ---------- classical law from the orbit integral ----------
def deflection(impact, eta=1.0):
    w_max = (-eta + np.sqrt(eta**2 + impact**2)) / impact**2
    w_other = 1 / (impact**2 * w_max)
    sweep = quad(lambda t: 2 * np.sqrt(w_max)
                 / np.sqrt(w_max * (1 - t * t) + w_other), 0, 1)[0]
    return pi - 2 * sweep


for impact in (0.5, 1.0, 2.5):
    h = 1e-4
    slope = (deflection(impact + h) - deflection(impact - h)) / (2 * h)
    classical = 2 * np.sin(deflection(impact) / 2) ** 2 / abs(slope)
    assert abs(classical - 1.0) < 1e-5

# ---------- example: rough numbers of a monolayer MoS2 channel ----------
mass_ratio, kappa, temperature = 0.5, 12.0, 300.0
trap_density = 1e16       # m^-2
carrier_density = 1e15    # m^-2, near threshold
vacuum_length = 4.0       # nm, layer polarizability length in vacuum
setback = 0.4             # nm, distance of the charge from the layer
gate_distance = 10.0      # nm
valley_spin = 4
bohr = const.physical_constants["Bohr radius"][0] * 1e9
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
radius = bohr * kappa / mass_ratio
k = 1 / radius
energy = rydberg * mass_ratio / kappa**2
thermal = const.k * temperature / const.e
exact_90 = exact_strength(1.0) / (2 * k * np.sin(pi / 4) ** 2)
born_90 = born_strength(1.0) / (2 * k * np.sin(pi / 4) ** 2)
exact_transport = 2 * pi * exact_strength(1.0) / k
born_transport = 2 * pi * born_strength(1.0) / k

# mobility = e tau / m with 1/tau = trap density * speed * transport length
mass = mass_ratio * const.m_e
speed = const.hbar * k * 1e9 / mass


def mobility(length_nm):
    rate = trap_density * speed * length_nm * 1e-9
    return const.e / (mass * rate) * 1e4


def thermal_mobility(strength):
    def weighted(x):
        eta = np.sqrt(energy / (x * thermal))
        return x * np.exp(-x) / strength(eta)
    return const.e / (const.h * trap_density) * quad(weighted, 0, 60)[0] * 1e4


mean_exact = thermal_mobility(exact_strength)
mean_born = thermal_mobility(born_strength)
# Born average must equal the single-energy value scaled by 2kT/energy
assert abs(mean_born / (mobility(born_transport) * 2 * thermal / energy)
           - 1) < 1e-6

# ---------- layer polarizability and setback of the charge ----------
layer_length = vacuum_length / kappa
d_scaled, r_scaled = setback * k, layer_length * k


def make_layer_potential(nodes):
    s_nodes, weights = np.polynomial.laguerre.laggauss(nodes)
    heights2 = (d_scaled + s_nodes * r_scaled) ** 2
    return lambda rho: float(weights @ (1 / np.sqrt(rho * rho + heights2)))


def form_factor(theta):
    q = 2 * np.sin(theta / 2)
    return np.exp(-q * d_scaled) / (1 + q * r_scaled)


layer = make_layer_potential(24)
for rho in (0.3, 1.0, 3.0):
    direct = quad(lambda q: j0(q * rho) * np.exp(-q * d_scaled)
                  / (1 + q * r_scaled), 0, 100, limit=500)[0]
    assert abs(layer(rho) / direct - 1) < 1e-4

# weak charge: the mean over both signs must approach the Born value
weak = 0.03
weak_pair = [s_matrix(sign * weak, layer) for sign in (1, -1)]
for theta in angles:
    mean = np.mean([summed_strength(sv, theta) for sv in weak_pair])
    assert abs(mean / (born_strength(weak) * form_factor(theta) ** 2)
               - 1) < 0.01  # second-order terms of relative size eta^2

fine_layer = make_layer_potential(48)
layer_exact, layer_transport, shift = {}, {}, 0.0
for eta in (1.0, -1.0):
    coarse = s_matrix(eta, layer)
    fine = s_matrix(eta, fine_layer, m_max=28, rho_end=90.0)
    coarse_set = np.array([summed_strength(coarse, t) for t in angles])
    layer_exact[eta] = np.array([summed_strength(fine, t) for t in angles])
    layer_transport[eta] = summed_transport(fine, eta) / k
    shift = max(shift, np.max(abs(coarse_set - layer_exact[eta])))
assert shift < 1e-3
layer_born = born_strength(1.0) * form_factor(angles) ** 2
layer_born_transport = born_strength(1.0) * quad(
    lambda t: form_factor(t) ** 2, 0, 2 * pi)[0] / k

# ---------- carrier screening (Born level), degeneracy, gate ----------
screening = (const.e * carrier_density
             / (2 * const.epsilon_0 * kappa * thermal)) * 1e-9
states = (valley_spin * mass * const.k * temperature
          / (2 * pi * const.hbar**2))


def screening_factor(theta):
    q = 2 * k * np.sin(theta / 2)
    return (q / (q + screening)) ** 2


screened_mean = quad(screening_factor, 0, 2 * pi, limit=200)[0] / (2 * pi)
gate_angle = np.degrees(2 * np.arcsin(1 / (2 * k * gate_distance)))

# ---------- output ----------
print(f"tanh(pi) = exact/classical at eta=1: {np.tanh(pi):.5f}")
print(f"Born/exact, formula pi/tanh(pi): {ratio:.5f}")
for label, eta in (("repulsive", 1.0), ("attractive", -1.0)):
    text = ", ".join(f"{v:.4f}" for v in numeric_ratio[eta])
    print(f"Born/exact, radial eq., {label}, 60,90,120,180 deg: {text}")
for eta in (0.1, 0.4, 1.0, 3.0):
    value = born_strength(eta) / exact_strength(eta)
    print(f"Born/exact at eta={eta}: {value:.4f}")
print(f"circular-wave strength at k(r-x)=2000: {wave_strength:.5f}")
print(f"input mass: {mass_ratio} m_e; dielectric constant: {kappa}")
print(f"input temperature: {temperature:.0f} K; kT: {thermal*1e3:.2f} meV")
print(f"input trap density: {trap_density*1e-4:.1e} cm^-2")
print(f"effective Bohr radius: {radius:.4f} nm; k: {k:.4f} nm^-1")
print(f"energy at eta=1: {energy*1e3:.2f} meV; 2kT: {2e3*thermal:.2f} meV")
print(f"dsigma/dtheta at 90 deg, exact: {exact_90:.4f} nm/rad")
print(f"dsigma/dtheta at 90 deg, Born: {born_90:.4f} nm/rad")
print(f"transport cross-section, exact: {exact_transport:.3f} nm")
print(f"transport cross-section, Born: {born_transport:.3f} nm")
print(f"mobility at eta=1, exact: {mobility(exact_transport):.1f} cm2/Vs")
print(f"mobility at eta=1, Born: {mobility(born_transport):.1f} cm2/Vs")
print(f"thermal mobility, exact: {mean_exact:.1f} cm2/Vs")
print(f"thermal mobility, Born: {mean_born:.1f} cm2/Vs")
print(f"thermal mobility ratio exact/Born: {mean_exact/mean_born:.3f}")
print(f"input setback: {setback} nm; vacuum length: {vacuum_length} nm")
print(f"layer length in the dielectrics: {layer_length:.4f} nm")
text = ", ".join(f"{v:.4f}" for v in layer_born)
print(f"layer model, Born strength, 60,90,120,180 deg: {text}")
for label, eta in (("repulsive", 1.0), ("attractive", -1.0)):
    text = ", ".join(f"{v:.4f}" for v in layer_exact[eta])
    print(f"layer model, full strength, {label}, same angles: {text}")
    text = ", ".join(f"{v:.3f}" for v in layer_born / layer_exact[eta])
    print(f"layer model, Born/full, {label}, same angles: {text}")
    print(f"layer transport cross-section, {label}: "
          f"{layer_transport[eta]:.3f} nm")
print(f"layer transport cross-section, Born: {layer_born_transport:.3f} nm")
print(f"largest convergence shift of layer strength: {shift:.1e}")
print(f"input carrier density: {carrier_density*1e-4:.1e} cm^-2")
print(f"carrier screening wavenumber: {screening:.4f} nm^-1")
print(f"Born screening factor at 90 deg: {screening_factor(pi/2):.3f}")
print(f"Born screening factor, transport: {screened_mean:.3f}")
print(f"carriers per thermal state: {carrier_density/states:.4f}")
print(f"input gate distance: {gate_distance:.0f} nm")
print(f"angle where q times gate distance is 1: {gate_angle:.2f} deg")
print(f"mean trap spacing: {1e9/np.sqrt(trap_density):.1f} nm")
print("every check passed")
```

Output:

```
tanh(pi) = exact/classical at eta=1: 0.99627
Born/exact, formula pi/tanh(pi): 3.15335
Born/exact, radial eq., repulsive, 60,90,120,180 deg: 3.1533, 3.1534, 3.1533, 3.1533
Born/exact, radial eq., attractive, 60,90,120,180 deg: 3.1533, 3.1533, 3.1533, 3.1533
Born/exact at eta=0.1: 1.0327
Born/exact at eta=0.4: 1.4782
Born/exact at eta=1.0: 3.1533
Born/exact at eta=3.0: 9.4248
circular-wave strength at k(r-x)=2000: 0.99774
input mass: 0.5 m_e; dielectric constant: 12.0
input temperature: 300 K; kT: 25.85 meV
input trap density: 1.0e+12 cm^-2
effective Bohr radius: 1.2700 nm; k: 0.7874 nm^-1
energy at eta=1: 47.24 meV; 2kT: 51.70 meV
dsigma/dtheta at 90 deg, exact: 1.2653 nm/rad
dsigma/dtheta at 90 deg, Born: 3.9899 nm/rad
transport cross-section, exact: 7.950 nm
transport cross-section, Born: 25.069 nm
mobility at eta=1, exact: 242.7 cm2/Vs
mobility at eta=1, Born: 77.0 cm2/Vs
thermal mobility, exact: 241.2 cm2/Vs
thermal mobility, Born: 84.2 cm2/Vs
thermal mobility ratio exact/Born: 2.863
input setback: 0.4 nm; vacuum length: 4.0 nm
layer length in the dielectrics: 0.3333 nm
layer model, Born strength, 60,90,120,180 deg: 1.0499, 0.6856, 0.4987, 0.3833
layer model, full strength, repulsive, same angles: 0.9873, 0.9433, 0.9080, 0.8791
layer model, Born/full, repulsive, same angles: 1.063, 0.727, 0.549, 0.436
layer transport cross-section, repulsive: 7.553 nm
layer model, full strength, attractive, same angles: 0.5274, 0.1799, 0.0610, 0.0177
layer model, Born/full, attractive, same angles: 1.991, 3.812, 8.177, 21.618
layer transport cross-section, attractive: 3.382 nm
layer transport cross-section, Born: 7.989 nm
largest convergence shift of layer strength: 8.9e-06
input carrier density: 1.0e+11 cm^-2
carrier screening wavenumber: 0.0292 nm^-1
Born screening factor at 90 deg: 0.950
Born screening factor, transport: 0.901
carriers per thermal state: 0.0093
input gate distance: 10 nm
angle where q times gate distance is 1: 7.28 deg
mean trap spacing: 10.0 nm
every check passed
```
